# Lanczos estimates of the spectral top and their effect on Chebyshev filtering: verification in Python

```python
"""
Result under test: with k Lanczos steps, H V = V T + beta v_next e_k^T,
  (lambda_max - theta) (u.x) = beta s_k (u.v_next),
where theta, s = top eigenpair of T, x = V s, u = top eigenvector of H.
Thus theta + beta is an estimate, not a guaranteed bound, of lambda_max.
A Chebyshev filter of degree m on [a, b] with b < lambda_max amplifies the
top state; it beats a wanted level E_j when lambda_max - b > a - E_j.
H: one electron in a Gaussian well on a grid; energies eV, lengths angstrom.
"""
import numpy as np
import scipy.sparse as sp
from scipy.constants import hbar, m_e, e as charge
from scipy.optimize import brentq

rng = np.random.default_rng(7)
points = (11, 12, 13)
spacing = 0.4
depth = 60.0
widths = (1.0, 1.2, 1.5)
centre = (0.3, 0.2, 0.1)
degree = 10
wanted = 4
steps = 4
cycles = 600

K = hbar**2 / m_e / charge * 1e20 / spacing**2


def kinetic_1d(n):
    off = -0.5 * K * np.ones(n - 1)
    return sp.diags([off, K * np.ones(n), off], [-1, 0, 1])


Tx, Ty, Tz = [kinetic_1d(n) for n in points]
Ix, Iy, Iz = [sp.identity(n) for n in points]
kinetic = (sp.kron(sp.kron(Tx, Iy), Iz) + sp.kron(sp.kron(Ix, Ty), Iz)
           + sp.kron(sp.kron(Ix, Iy), Tz))
axes = [(np.arange(n) - (n - 1) / 2) * spacing for n in points]
grid = np.meshgrid(*axes, indexing="ij")
q = sum(((g - c) / w)**2 for g, c, w in zip(grid, centre, widths))
potential = -depth * np.exp(-q / 2).ravel()
H = (kinetic + sp.diags(potential)).tocsr()
size = H.shape[0]
E, U = np.linalg.eigh(H.toarray())
top, u = E[-1], U[:, -1]
a = E[wanted]

# Kinetic top from the closed form against diagonalization, and rigid bound
kin_top = sum(K * (1 + np.cos(np.pi / (n + 1))) for n in points)
kin_num = sum(np.linalg.eigvalsh(t.toarray())[-1] for t in (Tx, Ty, Tz))
assert abs(kin_top - kin_num) < 1e-9
rigid = 6 * K
assert potential.max() <= 0 and top < kin_top < rigid


def lanczos(start, k):
    V = np.zeros((size, k + 1))
    V[:, 0] = start / np.linalg.norm(start)
    alpha, beta = np.zeros(k), np.zeros(k)
    for j in range(k):
        f = H @ V[:, j]
        alpha[j] = V[:, j] @ f
        for _ in range(2):
            f = f - V[:, :j + 1] @ (V[:, :j + 1].T @ f)
        beta[j] = np.linalg.norm(f)
        V[:, j + 1] = f / beta[j]
    T = np.diag(alpha) + np.diag(beta[:-1], 1) + np.diag(beta[:-1], -1)
    theta, S = np.linalg.eigh(T)
    s = S[:, -1]
    return theta[-1], beta[-1], s[-1], V[:, :k] @ s, V[:, k]


# Ritz-pair residual and the exact error identity, over many random starts
statistics = []
trials = 200
for k in (4, 6, 10):
    rows = []
    for _ in range(trials):
        th, be, sk, x, vn = lanczos(rng.standard_normal(size), k)
        assert abs(np.linalg.norm(H @ x - th * x) - be * abs(sk)) < 1e-8
        assert abs((top - th) - be * sk * (u @ vn) / (u @ x)) < 1e-5
        rows.append((th, be, th + be - top, th + be * abs(sk) - top))
    statistics.append((k, np.array(rows)))

random_start = rng.standard_normal(size)
random_start /= np.linalg.norm(random_start)
theta, beta, s_last, x, v_next = lanczos(random_start, steps)
b_safe = theta + beta
r2 = sum((g - c)**2 for g, c in zip(grid, centre)).ravel()
smooth_start = np.exp(-r2 / (2 * 0.8**2))
smooth_start /= np.linalg.norm(smooth_start)
theta_s, beta_s = lanczos(smooth_start, steps)[:2]
b_smooth = theta_s + beta_s
assert b_safe > top and b_smooth < top


def chebyshev_filter(X, b):
    c, w = (a + b) / 2, (b - a) / 2
    old, new = X, (H @ X - c * X) / w
    for _ in range(degree - 1):
        old, new = new, 2 * (H @ new - c * new) / w - old
    return new


def gain(level, b):
    t = np.abs((np.asarray(level) - (a + b) / 2) / ((b - a) / 2))
    return np.where(t > 1, np.cosh(degree * np.arccosh(np.maximum(t, 1))),
                    np.abs(np.cos(degree * np.arccos(np.minimum(t, 1)))))


# Matrix recurrence against closed-form gain on every eigenvector
for b in (b_safe, theta, b_smooth):
    coeff = U.T @ random_start
    filtered = U.T @ chebyshev_filter(random_start, b)
    error = np.abs(np.abs(filtered) - np.abs(coeff) * gain(E, b)).max()
    assert error < 1e-9 * np.abs(filtered).max()


def subspace(b):
    X = np.linalg.qr(rng.standard_normal((size, wanted)))[0]
    for _ in range(cycles):
        X = np.linalg.qr(chebyshev_filter(X, b))[0]
    return np.linalg.eigvalsh(X.T @ (H @ X))


# Edge for which the top state outranks the fourth wanted level only
b_mid = top - (a - (E[wanted - 1] + E[wanted - 2]) / 2)
results = {}
for name, b in (("safe", b_safe), ("slightly low", b_mid)):
    results[name] = subspace(b)
    outside = np.maximum(a - E, E - b)
    predicted = np.sort(E[np.argsort(outside)[-wanted:]])
    assert np.abs(results[name] - predicted).max() < 1e-3
assert np.abs(results["safe"] - E[:wanted]).max() < 1e-3
assert abs(results["slightly low"][-1] - top) < 1e-3
results["smooth start"] = subspace(b_smooth)
assert results["smooth start"].min() > b_smooth

# Takeover by a small top admixture when the residual norm is left out
ratio = float(gain(top, theta) / gain(E[wanted - 1], theta))
assert top - theta > a - E[wanted - 1] and ratio > 1
admixture = 1e-6
passes_formula = np.log(1 / admixture) / np.log(ratio)
vector = U[:, wanted - 1] + admixture * u
passes = 0
while abs(u @ vector) < abs(U[:, wanted - 1] @ vector):
    vector = chebyshev_filter(vector, theta)
    vector /= np.linalg.norm(vector)
    passes += 1
assert passes == int(np.ceil(passes_formula))

# Underestimate that doubles the top component in one pass


def scalar_excess(delta):
    b = top - delta
    t = (top - (a + b) / 2) / ((b - a) / 2)
    old, new = 1.0, t
    for _ in range(degree - 1):
        old, new = new, 2 * t * new - old
    return new - 2


double_formula = (top - a) * np.tanh(np.arccosh(2) / (2 * degree))**2
double_root = brentq(scalar_excess, 0, 0.1 * (top - a), xtol=1e-12)
assert abs(double_formula - double_root) < 1e-8


def exponent(b):
    return degree * np.arccosh(1 + 2 * (a - E[wanted - 1]) / (b - a))


cost = exponent(top) / exponent(b_safe)
cost_root = np.sqrt((b_safe - a) / (top - a))
assert abs(cost / cost_root - 1) < 0.01

print("grid points:", points, "total", size)
print(f"spacing {spacing} A, well depth {depth} eV")
print("well widths (A):", widths, "centre (A):", centre)
print(f"filter degree {degree}, wanted levels {wanted}")
print(f"K = hbar^2/(m h^2) = {K:.4f} eV")
print("lowest five levels (eV):", np.round(E[:5], 3))
print("highest three levels (eV):", np.round(E[-3:], 3))
print(f"kinetic top {kin_top:.3f} eV, bound 6K {rigid:.3f} eV")
print(f"filter lower edge a = {a:.3f} eV")
print(f"random start, k = {steps}: theta = {theta:.3f} eV")
print(f"  beta = {beta:.3f} eV, theta+beta = {b_safe:.3f} eV")
print(f"  |s_k| = {abs(s_last):.4f}")
print(f"  Ritz-pair residual = {beta * abs(s_last):.3f} eV")
print(f"  |u.v_next| = {abs(u @ v_next):.5f}, |u.x| = {abs(u @ x):.5f}")
print(f"  lambda_max-theta = {top - theta:.3f} eV")
print(f"  theta+beta-lambda_max = {b_safe - top:.3f} eV")
print(f"smooth start (width 0.8 A), k = {steps}:")
print(f"  theta = {theta_s:.3f} eV, beta = {beta_s:.3f} eV")
print(f"  theta+beta = {b_smooth:.3f} eV")
print(f"top overlap of start: random {abs(u @ random_start):.2e}, "
      f"smooth {abs(u @ smooth_start):.2e}")
print(f"random trials for each k: {trials}")
for k, rows in statistics:
    print(f"k={k}: mean theta {rows[:, 0].mean():.2f} eV, "
          f"mean beta {rows[:, 1].mean():.2f} eV")
    print(f"  covered by theta+beta: {(rows[:, 2] >= 0).sum()}, "
          f"by theta+beta|s_k|: {(rows[:, 3] >= 0).sum()}")
    print(f"  smallest theta+beta-lambda_max: {rows[:, 2].min():.2f} eV")
print("gains |T_m| in one pass at lambda_max, level 4, level 1:")
for name, b in (("theta+beta", b_safe), ("slightly low", b_mid),
                ("theta only", theta), ("smooth start", b_smooth)):
    g = gain([top, E[wanted - 1], E[0]], b)
    print(f"  {name}: b={b:.3f} eV; {g[0]:.4g}, {g[1]:.4g}, {g[2]:.4g}")
print(f"Ritz values after {cycles} filter cycles (eV):")
for name, values in results.items():
    print(f"  {name}:", np.round(values, 3))
print(f"slightly low edge: lambda_max-b = {top - b_mid:.3f} eV")
print(f"a-level 4 = {a - E[3]:.3f} eV, a-level 3 = {a - E[2]:.3f} eV")
print(f"theta only: gain ratio top/level 4 = {ratio:.3f}")
print(f"  passes for admixture {admixture:.0e} to win: "
      f"{passes_formula:.2f} -> {passes}")
print(f"underestimate doubling top component: {double_root:.4f} eV")
print(f"  as fraction of lambda_max-a: {double_root / (top - a):.5f}")
print(f"level 4 growth exponent: b=lambda_max {exponent(top):.4f}, "
      f"b=theta+beta {exponent(b_safe):.4f}")
print(f"work factor of safe edge: {cost:.4f}, root law {cost_root:.4f}")
print("checks complete")
```

Printed output:

```
grid points: (11, 12, 13) total 1716
spacing 0.4 A, well depth 60.0 eV
well widths (A): (1.0, 1.2, 1.5) centre (A): (0.3, 0.2, 0.1)
filter degree 10, wanted levels 4
K = hbar^2/(m h^2) = 47.6248 eV
lowest five levels (eV): [-36.304 -24.922 -22.442 -20.062 -15.12 ]
highest three levels (eV): [265.64  266.383 268.354]
kinetic top 281.548 eV, bound 6K 285.749 eV
filter lower edge a = -15.120 eV
random start, k = 4: theta = 238.189 eV
  beta = 77.598 eV, theta+beta = 315.787 eV
  |s_k| = 0.4315
  Ritz-pair residual = 33.486 eV
  |u.v_next| = 0.11707, |u.x| = 0.12996
  lambda_max-theta = 30.165 eV
  theta+beta-lambda_max = 47.433 eV
smooth start (width 0.8 A), k = 4:
  theta = 60.198 eV, beta = 21.792 eV
  theta+beta = 81.990 eV
top overlap of start: random 1.97e-02, smooth 1.19e-12
random trials for each k: 200
k=4: mean theta 235.98 eV, mean beta 75.46 eV
  covered by theta+beta: 200, by theta+beta|s_k|: 67
  smallest theta+beta-lambda_max: 33.74 eV
k=6: mean theta 252.47 eV, mean beta 76.77 eV
  covered by theta+beta: 200, by theta+beta|s_k|: 180
  smallest theta+beta-lambda_max: 51.47 eV
k=10: mean theta 262.79 eV, mean beta 75.84 eV
  covered by theta+beta: 200, by theta+beta|s_k|: 196
  smallest theta+beta-lambda_max: 62.13 eV
gains |T_m| in one pass at lambda_max, level 4, level 1:
  theta+beta: b=315.787 eV; 0.08808, 5.769, 74.79
  slightly low: b=262.222 eV; 9.704, 7.197, 117.5
  theta only: b=238.189 eV; 436.4, 8.127, 150.3
  smooth start: b=81.990 eV; 3.228e+09, 43.87, 4179
Ritz values after 600 filter cycles (eV):
  safe: [-36.304 -24.922 -22.442 -20.062]
  slightly low: [-36.304 -24.922 -22.442 268.354]
  smooth start: [263.73  265.64  266.383 268.354]
slightly low edge: lambda_max-b = 6.132 eV
a-level 4 = 4.942 eV, a-level 3 = 7.322 eV
theta only: gain ratio top/level 4 = 53.692
  passes for admixture 1e-06 to win: 3.47 -> 4
underestimate doubling top component: 1.2256 eV
  as fraction of lambda_max-a: 0.00432
level 4 growth exponent: b=lambda_max 2.6331, b=theta+beta 2.4381
work factor of safe edge: 1.0800, root law 1.0804
checks complete
```
